Electron yield of a uniform-splitting cascade and the parking constant

1. Premises and conventions

A photoelectron of kinetic energy E starts a cascade of ionisations in a resist. The model consists of four premises.

P1. An electron is described by its kinetic energy, a non-negative number. The medium has a single ionisation energy I > 0, which earlier events do not change. No electron escapes, recombines or is removed from the count by capture.

P2. An electron with E > I ionises with probability one, before it loses energy in any other way. The event costs I and replaces the electron by two electrons with energies E′ and E − I − E′.

P3. E′ is uniformly distributed between 0 and E − I. The fraction E′/(E − I) is drawn independently at each event.

P4. An electron with E ≤ I ionises no further and is called final. Its final energy is the energy it has when it first meets this condition.

Energies are measured in units of I, with x = E/I. N is the number of final electrons, counting the one that started the cascade. Each event adds one electron, so N − 1 is both the number of added electrons and the number of ionisations. The photoionisation that produced the starting electron is not counted, and E is that electron's kinetic energy, not the photon energy.

N is a random variable. Its mean is n(x), the quantity to be found. The symbol ∫[a→b] denotes the integral from a to b, a prime on a function denotes its derivative, and ln is the natural logarithm.

2. Termination and energy balance

After j ionisations there are j + 1 electrons, with total reduced energy x − j. For j ≥ 1 this total is positive, because the latest event started from a reduced energy above 1 and left the excess to its two products. Hence j < x, and the cascade stops after finitely many events.

Let ε₁, ε₂, … be the reduced energies of the N final electrons. Each of the N − 1 events has removed one unit, so

x = (N − 1) + Σ εᵢ.   (1)

By P4 each εᵢ lies between 0 and 1, so the sum lies between 0 and N. Inserting these limits in (1) gives

(x + 1)/2 ≤ N ≤ x + 1.   (2)

For x > 0 the sum is positive and the upper inequality is strict. The bounds hold in every realisation. The mean n(x) therefore exists and obeys the same bounds.

3. Equation for the mean

By P4,

n(x) = 1 for 0 ≤ x ≤ 1.   (3)

For x > 1, condition on the first event. It produces electrons of reduced energies y and x − 1 − y, where y has probability density 1/(x − 1) between 0 and x − 1. By P1 and P3 each product starts a cascade under the same rules as the original electron. At fixed y the mean final number is thus n(y) + n(x − 1 − y). Averaging over y,

n(x) = (1/(x − 1)) ∫[0→x−1] [n(y) + n(x − 1 − y)] dy.

The substitution y → x − 1 − y turns the second term into the first:

n(x) = (2/(x − 1)) ∫[0→x−1] n(y) dy for x > 1.   (4)

Define the running integral S(x) = ∫[0→x] n(y) dy. Then (4) reads

n(x) = (2/(x − 1)) S(x − 1).   (5)

Integrate (5) from an integer k ≥ 1 up to x and shift the integration variable by one:

S(x) = S(k) + 2 ∫[k−1→x−1] (S(y)/y) dy for k ≤ x ≤ k + 1.   (6)

The right side of (6) uses S at arguments up to k. By induction on k, the starting values (3) determine S and n uniquely, one unit interval after another. S is the integral of a locally bounded function and so is continuous. By (5), n is continuous for x > 1.

4. The first intervals

For 0 ≤ x ≤ 1, (3) gives S(x) = x. Then (5) gives n(x) = 2 for 1 < x ≤ 2: one ionisation occurs, and neither product can ionise. The mean jumps from 1 to 2 at threshold.

For 1 ≤ x ≤ 2 it follows that S(x) = 1 + 2(x − 1) = 2x − 1. By (5),

n(x) = (4x − 6)/(x − 1) for 2 ≤ x ≤ 3.   (7)

A direct count confirms (7). The first two products share x − 1 ≤ 2, so at most one of them exceeds 1. A given one does so with probability (x − 2)/(x − 1), and it then ionises once. The mean is 2 + 2(x − 2)/(x − 1), which equals (7).

Write (7) as 4 − 2/(x − 1) and integrate from S(2) = 3:

S(x) = 4x − 5 − 2 ln(x − 1) for 2 ≤ x ≤ 3.   (8)

One more use of (5) gives

n(x) = [8x − 18 − 4 ln(x − 2)]/(x − 1) for 3 ≤ x ≤ 4.   (9)

5. Convergence to a multiple of x + 1

Step 1: the linear solutions. Insert αx + β on the right side of (4). The result is α(x − 1) + 2β, which equals αx + β if and only if β = α. The linear solutions of (4) are therefore the multiples of x + 1. This expresses a conservation law of a single event,

x + 1 = (y + 1) + ((x − 1 − y) + 1):

the sum of "reduced energy plus one" over all electrons does not change. No multiple of x + 1 satisfies (3), so the approach of n to such a multiple has to be proved.

Step 2: a weighted mean. Put f(x) = n(x)/(x + 1). Multiplying (4) by x − 1 gives

(x² − 1) f(x) = 2 ∫[0→x−1] (y + 1) f(y) dy.   (10)

Since 2 ∫[0→x−1] (y + 1) dy = x² − 1, the value f(x) is a mean of earlier values of f with positive weights.

Take an integer k ≥ 3 and k ≤ x ≤ k + 1. Subtract from (10) the same equation at x = k:

(x² − 1) f(x) − (k² − 1) f(k) = 2 ∫[k−1→x−1] (y + 1) f(y) dy.

The total weight in this integral is 2 ∫[k−1→x−1] (y + 1) dy = x² − k². Subtract (x² − k²) f(k) from both sides and divide by x² − 1:

f(x) − f(k) = (2/(x² − 1)) ∫[k−1→x−1] (y + 1) [f(y) − f(k)] dy.   (11)

Step 3: contraction. For k ≥ 2 let aₖ and bₖ be the minimum and maximum of the continuous function f on the interval from k to k + 1, and let dₖ = bₖ − aₖ. In (11) both y and k lie between k − 1 and k. Hence f(y) and f(k) lie between aₖ₋₁ and bₖ₋₁, and

p(x) [aₖ₋₁ − f(k)] ≤ f(x) − f(k) ≤ p(x) [bₖ₋₁ − f(k)],

where p(x) = (x² − k²)/(x² − 1) = 1 − (k² − 1)/(x² − 1).

The factor p rises from 0 at x = k to its largest value at x = k + 1,

qₖ = (2k + 1)/(k(k + 2)).

Since 2k + 1 < 2(k + 2), we have qₖ < 2/k, which is below 1 for k ≥ 3. The left bracket in the inequality is not positive and the right bracket is not negative, so p(x) may be replaced by qₖ on both sides:

f(k) − qₖ [f(k) − aₖ₋₁] ≤ f(x) ≤ f(k) + qₖ [bₖ₋₁ − f(k)].   (12)

Because qₖ < 1, the lower bound is at least aₖ₋₁ and the upper bound is at most bₖ₋₁. The two bounds differ by qₖ dₖ₋₁. Therefore

aₖ₋₁ ≤ aₖ ≤ bₖ ≤ bₖ₋₁ and dₖ ≤ qₖ dₖ₋₁.   (13)

The ranges of f on successive unit intervals are nested and shrink.

Step 4: the starting range. For 2 ≤ x ≤ 3, (7) gives

f(x) = (4x − 6)/(x² − 1), f′(x) = −4(x² − 3x + 1)/(x² − 1)².

The derivative changes sign once in this interval, from positive to negative, at x = (3 + √5)/2. There f = 3 − √5. The end values are f(2) = 2/3 and f(3) = 3/4. So a₂ = 2/3, b₂ = 3 − √5 and d₂ = 7/3 − √5.

Iterating (13) gives dₖ ≤ Dₖ, where D₂ = d₂ and

Dₖ = d₂ q₃ q₄ ⋯ qₖ ≤ d₂ · 2ᵏ⁻¹/k!.   (14)

The last inequality uses qⱼ < 2/j in each of the k − 2 factors.

Step 5: the limit. By (14) the lengths of the nested closed intervals from aₖ to bₖ tend to zero. By the nested-interval theorem they have a single common point, which we call C. For x ≥ k both f(x) and C lie between aₖ and bₖ, so |f(x) − C| ≤ Dₖ. Multiplying by x + 1,

n(x) = C(x + 1) + r(x), with |r(x)| ≤ (x + 1) Dₖ for x ≥ k ≥ 2.   (15)

Choose k as the integer part of x. Then |r(x)| ≤ (k + 2) d₂ · 2ᵏ⁻¹/k!. The factorial outgrows the k-th power of any fixed number, so r tends to zero faster than any exponential in x. The sum of these bounds over k converges, and r is bounded for x ≤ 2, so |r| has a finite integral over the positive axis.

Step 4 also brackets the constant: 2/3 ≤ C ≤ 3 − √5.

6. Laplace transform of the mean

To find C, define for s > 0

G(s) = ∫[0→∞] n(x + 1) exp(−sx) dx.   (16)

By (2), 0 < n(x + 1) ≤ x + 2. The integral therefore converges and may be differentiated under the integral sign. Also 0 < G(s) ≤ 1/s² + 2/s, so G tends to zero as s → ∞.

Replace x by x + 1 in (5) to obtain x n(x + 1) = 2·S(x) for x > 0. Multiply by exp(−sx) and integrate from 0 to ∞. The left side becomes −G′(s). On the right side integrate by parts. The boundary terms vanish because S(0) = 0 and S grows at most quadratically, so

−G′(s) = (2/s) ∫[0→∞] n(x) exp(−sx) dx.

Split the last integral at x = 1. By (3) the part below 1 is (1 − exp(−s))/s. After a shift of the variable by one, the part above 1 is exp(−s) G(s). Hence

G′(s) + (2 exp(−s)/s) G(s) = −2(1 − exp(−s))/s².   (17)

This is a linear equation of first order. To construct an integrating factor, define

A(s) = ∫[0→s] ((1 − exp(−u))/u) du, w(s) = exp(−2·A(s)), μ(s) = s² w(s).   (18)

The integrand of A tends to 1 as u → 0, so A(0) = 0 and w(0) = 1. Logarithmic differentiation gives

w′/w = −2(1 − exp(−s))/s, μ′/μ = 2/s + w′/w = 2 exp(−s)/s.   (19)

The second relation shows that μ is an integrating factor of (17). It is bounded at large s, because for s ≥ 1

ln μ(s) − ln μ(1) = 2 ∫[1→s] (exp(−u)/u) du ≤ 2 ∫[1→∞] exp(−u) du = 2 exp(−1).

Three facts follow. The product μG tends to zero as s → ∞. The function w = μ/s² has a finite integral up to infinity. The product s w(s) tends to zero as s → ∞.

Multiply (17) by μ and use (19) on both sides:

(μG)′ = −2(1 − exp(−s)) w(s) = s w′(s).

Integrate from s to ∞, with an integration by parts on the right. By the three facts the terms at infinity vanish:

−μ(s) G(s) = ∫[s→∞] t w′(t) dt = −s w(s) − ∫[s→∞] w(t) dt.

Division by −μ(s) gives the transform in closed form,

G(s) = 1/s + (1/(s² w(s))) ∫[s→∞] w(t) dt.   (20)

7. The constant

By (15), n(x + 1) = C(x + 2) + r(x + 1). Insert this in (16):

G(s) = C/s² + 2C/s + ∫[0→∞] r(x + 1) exp(−sx) dx.   (21)

The last term is bounded in magnitude by the integral of |r|, which is finite and independent of s. So s²G(s) tends to C as s → 0. By (20) and w(0) = 1, the same quantity tends to the integral of w from 0 to ∞. Equating the two limits,

C = ∫[0→∞] exp( −2 ∫[0→t] ((1 − exp(−u))/u) du ) dt.   (22)

The next order in s checks the offset in x + 1. From (18), w(s) = 1 − 2·s + O(s²), so the integral in (20) is C − s + O(s²). Then

G(s) = 1/s + (1 + 2·s)(C − s)/s² + O(1) = C/s² + 2C/s + O(1),

in agreement with (21).

To evaluate (22), use the standard identity for the exponential integral,

A(t) = γ + ln t + ∫[t→∞] (exp(−u)/u) du,

where γ is Euler's constant. Quadrature gives C = 0.747598. This lies inside the bracket of section 5, which runs from 2/3 to 0.7639.

Under P1 to P4 the mean number of final electrons is therefore

n = C (E/I + 1) + r(E/I),   (23)

with C given by (22) and with r bounded by (14) and (15) for E/I ≥ 2.

8. Identification with the parking constant

Rényi's parking process is defined as follows. Cars of unit length are placed on a street of length x. A free gap longer than 1 receives a car at a uniformly distributed position within it, independently of the other gaps. A gap of length at most 1 receives none. The parking constant is the limit, as x → ∞, of the mean fraction of the street covered when no gap can take another car.

A car placed in a gap of length x has its left end at a distance y from the left end of the gap, with y uniform between 0 and x − 1. It leaves two gaps of lengths y and x − 1 − y. These are the rules P2 to P4, with gap length in place of reduced energy. The number of final gaps thus has the distribution of N, and the number of cars that of N − 1.

The mean covered fraction is (n(x) − 1)/x, which tends to C by (15). The constant (22) is therefore Rényi's parking constant. In the cascade the same ratio is the mean fraction of E spent on ionisation.

9. Energy per added electron

For E > I define W = E/(n − 1), the starting energy divided by the mean number of added electrons. From (23), n − 1 = Cx − (1 − C) + r(x), so

1/W = C/I − (1 − C − r)/E.   (24)

As E → ∞ the second term vanishes and

W → I/C = 1.338 I.

The term (1 − C)/E in (24) shows that W approaches its limit as 1/E, although r decays faster than any exponential. W exceeds I/C whenever r < 1 − C.

The marginal cost dE/dn has the same limit. For x > 2 the integrand of (10) is continuous at the upper limit, so (10) may be differentiated:

2x f(x) + (x² − 1) f′(x) = 2x f(x − 1).

With n′ = f + (x + 1) f′ this gives

n′(x) = f(x) − (2x/(x − 1)) [f(x) − f(x − 1)].   (25)

Both f(x) and f(x − 1) tend to C, and the factor before the bracket tends to 2. Hence n′ → C and dE/dn = I/n′ → I/C.

The excess of I/C over I follows from the energy balance. Let K be the mean total kinetic energy of the final electrons. Averaging (1) and inserting (23),

K = I (x + 1 − n) = I [(1 − C)(x + 1) − r].   (26)

The ratio of means K/n therefore tends to (1/C − 1) I = 0.338 I. In the limit each added electron costs I for its ionisation and (1/C − 1) I for the kinetic energy left below threshold.

10. Numerical illustration

Take a photoelectron with E = 80 eV in a model polymer that obeys P1 to P4, with an assumed ionisation energy I = 10 eV. The values below belong to this model. Here x = 8, and (2) with its strict upper inequality confines N to the whole numbers from 5 to 8.

The linear term of (23) gives

n ≈ 9C = 6.7284.

With k = 8, (14) gives D₈ = 7.33 × 10⁻⁵. By (15) the error of the linear term is then at most 9D₈, or about 6.6 × 10⁻⁴ electrons.

The mean can also be computed without C, by stepping (6) forward. Insert (6) into itself and exchange the order of the two integrations. For an integer k ≥ 2 and k ≤ x ≤ k + 1,

S(x) = S(k) + 2·S(k − 1) ln((x − 1)/(k − 1)) + 4 ∫[k−2→x−2] (S(z)/z) ln((x − 1)/(z + 1)) dz.   (27)

Start from (8). Equation (6) with k = 3 gives S(4), and (27) with k = 4 gives S between 4 and 5. Then (6) with k = 5 gives S(6), and (27) with k = 6 gives S(7). The integrals are done by quadrature, and (5) converts each S into a value of n. The last column below is the bound (15) with k = x.

x | n(x) by stepping | C(x + 1) | bound on the difference
2 | 2.00000 | 2.24279 | 0.29
3 | 3.00000 | 2.99039 | 0.18
4 | 3.74247 | 3.73799 | 0.085
5 | 4.48509 | 4.48559 | 0.032
6 | 5.23319 | 5.23319 | 0.010
7 | 5.98079 | 5.98078 | 0.0028
8 | 6.72838 | 6.72838 | 6.6 × 10⁻⁴

In every row the difference lies within the bound.

The photoelectron thus ends as 6.73 electrons on average, of which 5.73 are added by the cascade. Ionisation takes (n − 1) I = 57.3 eV, or 71.6 percent of E. By (26) the remaining K = 22.7 eV is kinetic energy of the final electrons, with K/n = 3.38 eV. The energy per added electron is W = 13.97 eV, above its asymptotic value I/C = 13.38 eV.